# Depinning against tunnelling: the optimum insulator thickness in a metal–semiconductor contact: verification in Python

```python
"""
Contact resistivity of a metal / ultrathin insulator / n-semiconductor contact.
Result under test:
  rho(t) = k/(q A* T) * exp(phi_B(t)/kT + beta*t)
  phi_B  = phi_d + Delta*p/(1+p),  Delta = phi_p - phi_d
  p(t)   = (q^2 D0/eps0) * (delta0 + t/eps_i) * exp(-alpha*t)
has a minimum where (Delta/kT)*a*p/(1+p)^2 = beta, a = alpha - 1/(t+t0).
phi_d: unpinned barrier; phi_p: barrier with Fermi level at neutrality;
D0: gap-state density at t=0; alpha, beta: decay rates of gap states and of
transmission; delta0: residual gap, taken as transparent; t0 = eps_i*delta0.
Internal units: eV, nm; densities of states in 1/(eV nm^2).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar

q, hbar, m0, kB = sc.e, sc.hbar, sc.m_e, sc.k
HB2 = hbar**2 / (2 * m0) / q * 1e18          # hbar^2/(2 m0), eV nm^2
COUL = q / sc.epsilon_0 * 1e9                # q^2/eps0, eV nm

# Chosen round parameters (silicon-like semiconductor, model insulator).
# One-band decay is assumed in the insulator. Near midgap of a real nitride it
# is too fast: two-band decay gives a thicker optimum and a smaller gain.
temp = 300.0
kT = kB * temp / q
phi_d, phi_p, gap = 0.25, 0.75, 1.12
D0 = 1.5
delta0, eps_i, eps_s = 0.3, 7.0, 11.7
barrier_i, mass_i = 2.0, 0.3
m_long, m_tran = 0.916, 0.19
doping = 5e16                                # cm^-3
metal_kinetic, mass_gap = 10.0, 0.2          # used only in wave matching

Delta = phi_p - phi_d
t0 = eps_i * delta0
beta = 2 * np.sqrt(mass_i * barrier_i / HB2)
alpha = 2 * np.sqrt(mass_i * (barrier_i + phi_p) / HB2)
P0 = COUL * D0 * delta0
rich_ratio = 2 * m_tran + 4 * np.sqrt(m_tran * m_long)
rich = rich_ratio * 4 * np.pi * m0 * q * kB**2 / sc.h**3


def pin(t, density=D0, residual=0.0):
    return COUL * (delta0 + t / eps_i) * (density * np.exp(-alpha * t) + residual)


def phi_b(t, density=D0, residual=0.0):
    p = pin(t, density, residual)
    return phi_d + Delta * p / (1 + p)


def rho(t, density=D0, residual=0.0, T=temp):
    pref = kB / (q * rich * T) * 1e4         # ohm cm^2
    return pref * np.exp(phi_b(t, density, residual) * q / (kB * T) + beta * t)


def optimum(thermal):
    t = 1.0
    for _ in range(200):
        a = alpha - 1 / (t + t0)
        b = Delta * a / (beta * thermal)
        s = (1 - np.sqrt(1 - 4 / b)) / 2
        t = np.log(P0 * (1 + t / t0) * (1 - s) / s) / alpha
    return t, a, b, s


t_opt, a_opt, b_opt, s_opt = optimum(kT)

# --- Wave matching: metal | insulator | semiconductor ---------------------


def match(t, height, k_semi, mass_semi):
    """Return |semiconductor amplitude|^2, transmission, reflection."""
    k = np.sqrt(metal_kinetic / HB2)
    kap = np.sqrt(mass_i * height / HB2)
    g, e = kap / mass_i, np.exp(-kap * t)
    mat = np.array([[1, -1, -e, 0],
                    [-1j * k, g, -g * e, 0],
                    [0, e, 1, -1],
                    [0, -g * e, g, -1j * k_semi / mass_semi]], complex)
    r, _, _, s = np.linalg.solve(mat, np.array([-1, -1j * k, 0, 0], complex))
    trans = abs(s)**2 * np.real(k_semi) / mass_semi / k
    return abs(s)**2, trans, abs(r)**2


k_evan = 1j * np.sqrt(mass_gap * phi_p / HB2)


def gap_weight(t):
    return match(t, barrier_i + phi_p, k_evan, mass_gap)[0]


def transmit(t, energy):
    k_s = np.sqrt(m_long * energy / HB2)
    return match(t, barrier_i - energy, k_s, m_long)


slope_gap = np.log(gap_weight(0.8) / gap_weight(1.0)) / 0.2
assert abs(slope_gap / alpha - 1) < 2e-3     # leftover terms ~ exp(-alpha t)
e_low = 1e-4
slope_tr = np.log(transmit(0.8, e_low)[1] / transmit(1.0, e_low)[1]) / 0.2
assert abs(slope_tr / beta - 1) < 3e-3
_, tr, re = transmit(0.5, kT)
assert abs(tr + re - 1) < 1e-10

# --- Electrostatics: finite-difference Poisson through the two layers -----
h, n_gap, n_ins = 0.01, 30, 60
eps_cell = np.r_[np.ones(n_gap), np.full(n_ins, eps_i)]
n = n_gap + n_ins
mat = np.zeros((n, n))
for i in range(n):
    mat[i, i] += eps_cell[i] / h
    if i > 0:
        mat[i, i - 1] -= eps_cell[i] / h
        mat[i - 1, i - 1] += eps_cell[i] / h
        mat[i - 1, i] -= eps_cell[i] / h
source = np.zeros(n)
source[-1] = COUL * 0.1                      # 0.1 electron per nm^2
drop = np.linalg.solve(mat, source)[-1]
assert abs(drop / (COUL * 0.1 * (delta0 + 0.6 / eps_i)) - 1) < 1e-8

# --- Barrier from explicit Fermi filling of the gap states ----------------
# All gap states are given alpha, the decay rate at the neutrality level
levels = np.linspace(-gap, 0, 1201)


def phi_counted(t):
    dens = D0 * np.exp(-alpha * t)

    def balance(phi):
        occ = 1 / (1 + np.exp((levels + phi) / kT))
        extra = dens * (trapezoid(occ, levels) - (gap - phi_p))
        return phi - phi_d - COUL * (delta0 + t / eps_i) * extra
    return brentq(balance, 0.05, 1.0, xtol=1e-13)


for t in (0.0, 0.2, 0.5, 1.0):
    assert abs(phi_counted(t) - phi_b(t)) < 1e-4

# --- Conductance from the definition: sum over k and valleys --------------


def rho_kspace(t):
    phi = phi_counted(t)
    total = 0.0
    for count, mz, mxy in ((2, m_long, m_tran),
                           (4, m_tran, np.sqrt(m_tran * m_long))):
        kz = np.linspace(0, np.sqrt(mz * 20 * kT / HB2), 300)
        kp = np.linspace(0, np.sqrt(20 * kT / HB2), 300)
        ez = HB2 * kz**2 / mz
        energy = phi + ez[:, None] + HB2 * kp[None, :]**2
        minus_df = 1 / (4 * kT * np.cosh(energy / (2 * kT))**2)
        tunnel = np.exp(-2 * t * np.sqrt(mass_i * (barrier_i - ez) / HB2))
        inner = trapezoid(minus_df * 2 * np.pi * mxy * kp, kp, axis=1)
        speed = 2 * HB2 * kz / mz            # hbar * velocity
        total += count * trapezoid(speed * tunnel * inner, kz)
    conductance = q**2 / hbar * 2 / (2 * np.pi)**3 * total
    return 1e-14 / conductance


assert abs(rho_kspace(0.0) / rho(0.0) - 1) < 5e-3
# Hotter carriers see a slightly lower insulator: a few per cent at t_opt
assert abs(rho_kspace(t_opt) / rho(t_opt) - 1) < 0.06
direct = minimize_scalar(lambda t: np.log(rho_kspace(t)), bounds=(0.2, 1.2),
                         method="bounded", options={"xatol": 1e-5})
assert abs(direct.x - t_opt) < 0.01

# --- Number and order of turning points -----------------------------------


def signs(p_start, strength, al, be, tz, t_end):
    """Signs of successive changes of ln(rho); strength = Delta/kT."""
    t = np.linspace(0, t_end, 20001)
    p = p_start * (1 + t / tz) * np.exp(-al * t)
    return np.sign(np.diff(strength * p / (1 + p) + be * t))


def turns(sg):
    return int(np.sum(sg[1:] != sg[:-1]))


rng = np.random.default_rng(4)
n_falling = n_double = 0
for _ in range(400):
    p_start = 10**rng.uniform(-2, 2.5)
    strength, al, be = rng.uniform(1, 40), rng.uniform(3, 12), rng.uniform(2, 12)
    tz = rng.uniform(1.05, 30) / al
    drive = strength * (al - 1 / tz) * p_start / (1 + p_start)**2 - be
    if abs(drive) < 0.05 * be:
        continue                             # too close to call on a grid
    sg = signs(p_start, strength, al, be, tz, 40 / al)
    assert (sg[0] < 0) == (drive > 0)
    if drive > 0:
        n_falling += 1
        assert turns(sg) == 1
    else:
        assert turns(sg) in (0, 2)
        n_double += turns(sg) == 2
assert n_falling > 20 and n_double > 5

# Threshold Delta = 4 kT for equal decay rates and constant capacitance
assert turns(signs(1e3, 3.9, 8.0, 8.0, 1e9, 3.0)) == 0
assert turns(signs(1e3, 4.1, 8.0, 8.0, 1e9, 3.0)) == 2
# Remove either side of the competition: no minimum remains
assert np.all(signs(P0, Delta / kT, 0.0, beta, t0, 2.0) > 0)
assert np.all(signs(P0, Delta / kT, alpha, 0.0, t0, 2.0) < 0)

# Window of initial density in which resistivity falls at once
b_start = Delta * (alpha - 1 / t0) / (beta * kT)
s_up = (1 + np.sqrt(1 - 4 / b_start)) / 2
p_up = s_up / (1 - s_up)
D_high, D_low = p_up / (COUL * delta0), 1 / p_up / (COUL * delta0)
step = 1e-4
for dens, falls in ((0.97 * D_low, False), (1.03 * D_low, True),
                    (0.97 * D_high, True), (1.03 * D_high, False)):
    assert (rho(step, dens) < rho(0.0, dens)) == falls
t_even = brentq(lambda t: np.log(rho(t) / rho(0.0)), t_opt, 6.0)

# --- Depletion charge, depletion tunnelling and degeneracy ----------------
# Abrupt depletion edge, one tunnelling mass for all valleys, no image force
m_dos = (m_long * m_tran**2)**(1 / 3)
Nc = 12 * (m_dos * m0 * kB * temp / (2 * np.pi * hbar**2))**1.5 * 1e-6


def edge_depth(N):
    """Bulk conduction edge minus Fermi level."""
    def excess(eta):
        val = quad(lambda y: 2 * y * y / (1 + np.exp(y * y - eta)), 0, 8)[0]
        return np.log(Nc * 2 / np.sqrt(np.pi) * val / N)
    return -kT * brentq(excess, -15, 20)


def dep_action(energy, bend, e00):
    """WKB exponent through a parabolic depletion barrier."""
    e = np.clip(energy, 1e-14, bend)
    root = np.sqrt(bend - e)
    return (np.sqrt(bend) * root
            - e * np.log((np.sqrt(bend) + root) / np.sqrt(e))) / e00


def e00_of(N):
    return hbar / 2 * np.sqrt(N * 1e6 / (m_tran * m0 * eps_s * sc.epsilon_0))


N_test, bend_test, en_test = 1e19, 0.5, 0.1
width = np.sqrt(2 * eps_s * bend_test / (COUL * N_test * 1e-21))
x_turn = width * (1 - np.sqrt(en_test / bend_test))
by_quad = quad(lambda x: 2 * np.sqrt(m_tran / HB2 * max(
    bend_test * (1 - x / width)**2 - en_test, 0.0)), 0, x_turn)[0]
assert abs(by_quad / dep_action(en_test, bend_test, e00_of(N_test)) - 1) < 1e-5


def rho_full(t, N, zeta):
    p, cap = pin(t), delta0 + t / eps_i

    def balance(phi):
        sheet = np.sqrt(2 * eps_s * N * 1e-21 * max(phi - zeta, 0) / COUL)
        return phi * (1 + p) - phi_d - p * phi_p + COUL * cap * sheet
    phi = brentq(balance, zeta, phi_p)
    en = np.linspace(zeta, phi + 20 * kT, 6000)
    action = dep_action(en - zeta, phi - zeta, e00_of(N))
    action = action + 2 * t * np.sqrt(mass_i * (barrier_i + phi - en) / HB2)
    occ = 1 / (1 + np.exp(en / kT))
    integral = trapezoid(occ * np.exp(-action), en) / kT
    return kB / (q * rich * temp) * 1e4 / integral


thick = np.arange(0, 1.501, 0.01)
full = {}
for N in (doping, 1e19, 1e20):
    zeta = edge_depth(N)
    curve = np.array([rho_full(t, N, zeta) for t in thick])
    j = int(np.argmin(curve))
    full[N] = (thick[j], curve[0], curve[j])
gain_light = full[doping][1] / full[doping][2]
gain_heavy = full[1e20][1] / full[1e20][2]
assert gain_heavy < 1e-3 * gain_light

# --- Exact matching prefactors for both decays ----------------------------
# All transmitted electrons are given the longitudinal mass
y = np.linspace(0.02, 4, 40)
weight = 2 * y * np.exp(-y**2)
mean_tr = np.array([trapezoid(weight * np.array(
    [transmit(t, kT * v * v)[1] for v in y]), y) for t in thick])
rel_gap = np.array([gap_weight(t) for t in thick]) / gap_weight(0.0)
p_wave = COUL * (delta0 + thick / eps_i) * D0 * rel_gap
ln_wave = Delta * p_wave / (1 + p_wave) / kT - np.log(mean_tr)
j_wave = int(np.argmin(ln_wave))
assert 0 < j_wave < len(thick) - 1

# --- Other neglected effects ----------------------------------------------
zeta = edge_depth(doping)
field0 = np.sqrt(2 * q * doping * 1e6 * (phi_b(0.0) - zeta)
                 / (eps_s * sc.epsilon_0))
image = np.sqrt(q * field0 / (4 * np.pi * eps_s * sc.epsilon_0))
k_side = 0.85 * 2 * np.pi / 0.543            # side-valley wave number, 1/nm; surface normal to a valley axis
side = np.exp(-t_opt * (2 * np.sqrt(beta**2 / 4 + k_side**2) - beta))
assert side < 0.01
field_i = (phi_b(t_opt) - phi_d) / (eps_i * delta0 + t_opt) * 10
hot = 400.0
t_hot = optimum(kB * hot / q)[0]

print(f"kT = {kT*1e3:.2f} meV; Delta = {Delta:.2f} eV")
print(f"phi_d = {phi_d:.2f} eV; phi_p = {phi_p:.2f} eV")
print(f"D0 = {D0*1e14:.2e} /(eV cm2); P0 = {P0:.2f}")
print(f"delta0 = {delta0:.1f} nm; eps_i = {eps_i:.0f}; t0 = {t0:.1f} nm")
print(f"insulator: barrier {barrier_i:.1f} eV, mass {mass_i:.1f} m0")
print(f"alpha = {alpha:.2f} /nm; beta = {beta:.2f} /nm")
print(f"wave-matching slopes: {slope_gap:.2f}, {slope_tr:.2f} /nm")
print(f"A* = {rich*1e-4:.0f} A/(cm2 K2); ratio to free {rich_ratio:.2f}")
print(f"prefactor k/(qA*T) = {kB/(q*rich*temp)*1e4:.2e} ohm cm2")
print("t (nm) | S | phi_B (eV) | exp(-beta t) | rho (ohm cm2)")
for t in (0.0, 0.2, 0.4, t_opt, 0.8, 1.0, 1.5, 2.0):
    print(f"{t:.3f} | {1/(1+pin(t)):.3f} | {phi_b(t):.3f} | "
          f"{np.exp(-beta*t):.2e} | {rho(t):.2e}")
print(f"optimum t = {t_opt:.3f} nm; direct k-space {direct.x:.3f} nm")
print(f"k-space rho at formula optimum = {rho_kspace(t_opt):.2e} ohm cm2")
print(f"at optimum: a = {a_opt:.2f} /nm; b = {b_opt:.1f}; s = {s_opt:.4f}")
print(f"barrier excess {Delta*s_opt*1e3:.1f} meV; "
      f"kT beta/a = {kT*beta/a_opt*1e3:.1f} meV")
print(f"barrier factor gained = {np.exp((phi_b(0)-phi_b(t_opt))/kT):.2e}")
print(f"tunnelling factor lost = {np.exp(beta*t_opt):.1f}")
print(f"net reduction rho(0)/rho(opt) = {rho(0)/rho(t_opt):.2e}")
print(f"break-even thickness = {t_even:.2f} nm")
print(f"immediate fall: P0 from {1/p_up:.4f} to {p_up:.1f}")
print(f"  D0 from {D_low*1e14:.2e} to {D_high*1e14:.2e} /(eV cm2)")
print(f"random cases: {n_falling} falling first, {n_double} rise-fall-rise")
print("Neglected effects:")
print(f"matching prefactors: t = {thick[j_wave]:.2f} nm, "
      f"reduction {np.exp(ln_wave[0]-ln_wave[j_wave]):.2e}")
print("with depletion charge and tunnelling (WKB):")
print("N (/cm3) | t opt (nm) | rho(0) | rho(opt) (ohm cm2) | ratio")
for N, (tn, r0, r1) in full.items():
    print(f"{N:.0e} | {tn:.2f} | {r0:.2e} | {r1:.2e} | {r0/r1:.2e}")
for res in (0.01, 0.1):
    vals = rho(thick, D0, res)
    j = int(np.argmin(vals))
    print(f"fixed traps (neutral at phi_p) {res*1e14:.0e} /(eV cm2): t = {thick[j]:.2f} nm, "
          f"rho = {vals[j]:.2e} ohm cm2")
print(f"bulk edge above Fermi level, lightest doping = {zeta:.3f} eV")
print(f"image-force lowering at t=0, lightest doping = {image*1e3:.0f} meV")
print(f"k conserved: side valleys cut by {side:.1e}; "
      f"rho up {rich_ratio/(2*m_tran):.1f} times")
print(f"built-in insulator field at optimum, no depletion charge = {field_i:.2f} MV/cm")
print(f"0.3 nm too thick: rho up {rho(t_opt+0.3)/rho(t_opt):.1f} times")
print(f"at {hot:.0f} K: t = {t_hot:.3f} nm, "
      f"reduction {rho(0,T=hot)/rho(t_hot,T=hot):.2e}")
print("ALL CHECKS PASSED")
```

It prints:

```
kT = 25.85 meV; Delta = 0.50 eV
phi_d = 0.25 eV; phi_p = 0.75 eV
D0 = 1.50e+14 /(eV cm2); P0 = 8.14
delta0 = 0.3 nm; eps_i = 7; t0 = 2.1 nm
insulator: barrier 2.0 eV, mass 0.3 m0
alpha = 9.31 /nm; beta = 7.94 /nm
wave-matching slopes: 9.31, 7.93 /nm
A* = 246 A/(cm2 K2); ratio to free 2.05
prefactor k/(qA*T) = 1.17e-09 ohm cm2
t (nm) | S | phi_B (eV) | exp(-beta t) | rho (ohm cm2)
0.000 | 0.109 | 0.695 | 1.00e+00 | 5.59e+02
0.200 | 0.419 | 0.540 | 2.04e-01 | 6.86e+00
0.400 | 0.810 | 0.345 | 4.18e-02 | 1.74e-02
0.572 | 0.952 | 0.274 | 1.07e-02 | 4.39e-03
0.800 | 0.993 | 0.253 | 1.75e-03 | 1.20e-02
1.000 | 0.999 | 0.251 | 3.57e-04 | 5.28e-02
1.500 | 1.000 | 0.250 | 6.76e-06 | 2.74e+00
2.000 | 1.000 | 0.250 | 1.28e-07 | 1.45e+02
optimum t = 0.572 nm; direct k-space 0.572 nm
k-space rho at formula optimum = 4.26e-03 ohm cm2
at optimum: a = 8.93 /nm; b = 21.8; s = 0.0483
barrier excess 24.1 meV; kT beta/a = 23.0 meV
barrier factor gained = 1.19e+07
tunnelling factor lost = 93.3
net reduction rho(0)/rho(opt) = 1.27e+05
break-even thickness = 2.17 nm
immediate fall: P0 from 0.0514 to 19.5
  D0 from 9.46e+11 to 3.59e+14 /(eV cm2)
random cases: 188 falling first, 100 rise-fall-rise
Neglected effects:
matching prefactors: t = 0.58 nm, reduction 3.37e+05
with depletion charge and tunnelling (WKB):
N (/cm3) | t opt (nm) | rho(0) | rho(opt) (ohm cm2) | ratio
5e+16 | 0.56 | 2.05e+02 | 1.48e-03 | 1.39e+05
1e+19 | 0.43 | 5.85e-04 | 3.62e-07 | 1.62e+03
1e+20 | 0.24 | 1.90e-08 | 5.33e-09 | 3.57e+00
fixed traps (neutral at phi_p) 1e+12 /(eV cm2): t = 0.55 nm, rho = 1.35e-02 ohm cm2
fixed traps (neutral at phi_p) 1e+13 /(eV cm2): t = 0.43 nm, rho = 3.69e+00 ohm cm2
bulk edge above Fermi level, lightest doping = 0.163 eV
image-force lowering at t=0, lightest doping = 33 meV
k conserved: side valleys cut by 5.1e-04; rho up 5.4 times
built-in insulator field at optimum, no depletion charge = 0.09 MV/cm
0.3 nm too thick: rho up 4.5 times
at 400 K: t = 0.535 nm, reduction 2.25e+03
ALL CHECKS PASSED
```
